# Does photocurrent reversal after ferroelectric switching prove a bulk photovoltaic effect?: verification in Python

```python
"""
Result under test: in a ferroelectric capacitor with NO bulk photovoltaic
(BPV) response, switching P reverses the short-circuit photocurrent when
4*pi*|P|*l > |barrier difference| (atomic units). The current has the sign of
the film field if excess carriers vanish at both contacts.
P: polarization, positive to the right; l: sum of electrode screening lengths,
each divided by its electrode permittivity; V: left minus right potential;
barriers: electron barriers from the Fermi level; BPV length: displacement of
hole from electron at birth, positive to the right.
Device parameters are rough typical values for a BaTiO3 film between
conducting oxides. Internal numerical units: nm, V, ns unless stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

THICK = 100.0                 # nm
POL = 25.0                    # uC/cm2
EPS_FILM = 80.0
LAMBDA = (0.08, 0.06)         # nm, left and right screening lengths
EPS_METAL = (10.0, 5.0)
PHI0 = (1.10, 1.25)           # eV, barriers without screening drops
TEMP = 300.0                  # K
ALPHA = 5.0e4                 # 1/cm
PHOTON = 3.5                  # eV
POWER = 10.0                  # mW/cm2 entering the film
MU_E, MU_H = 0.5, 0.1         # cm2/Vs
LIFETIME = 1.0                # ns
BPV_LENGTH = 0.1              # nm, rough size
COERCIVE, BREAKDOWN = 0.1, 1.0   # MV/cm, rough sizes
FERMI = 3.0                   # eV, rough electrode Fermi energy
EPS_OPT = 5.5
KB = sc.k / sc.e
L_EFF = tuple(a / b for a, b in zip(LAMBDA, EPS_METAL))
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
OPTICAL_DEPTH = ALPHA * 1e-7 * THICK
ABSORBED = 1 - np.exp(-OPTICAL_DEPTH)
CURRENT_UNIT = POWER / PHOTON  # mA/cm2 for one charge per entering photon


def film_formula(pol, bias=0.0, thick=THICK):
    """Closed electrostatic result, evaluated in atomic units."""
    p = pol * 1e-2 / sc.e * (BOHR * 1e-9) ** 2
    left, right = (x / BOHR for x in L_EFF)
    phi_l, phi_r = (x / HARTREE for x in PHI0)
    total = left + right
    field = (phi_r - phi_l + bias / HARTREE - 4*np.pi*p*total)
    field /= thick / BOHR + EPS_FILM * total
    disp = EPS_FILM * field + 4*np.pi*p
    return (field * HARTREE / BOHR, (phi_l + left*disp) * HARTREE,
            (phi_r - right*disp) * HARTREE)


def film_poisson(pol, bias=0.0, thick=THICK, scale=1.0):
    """Poisson problem with explicit Thomas-Fermi electrodes."""
    m, k = 600, 20
    lam = np.array(LAMBDA) * scale
    width = np.r_[np.full(m, 14*lam[0]/m), np.full(k, thick/k),
                  np.full(m, 14*lam[1]/m)]
    eps = np.r_[np.full(m, EPS_METAL[0]), np.full(k, EPS_FILM),
                np.full(m, EPS_METAL[1])]
    source = np.zeros(2*m + k)
    source[m:m+k] = pol * 1e-2 / sc.epsilon_0 * 1e-9
    response = np.r_[np.full(m, EPS_METAL[0]/lam[0]**2), np.zeros(k),
                     np.full(m, EPS_METAL[1]/lam[1]**2)] * width / 2
    screen = response[:-1] + response[1:]
    right_bulk = PHI0[0] - PHI0[1] - bias
    bulk = np.where(np.arange(1, 2*m+k) >= m+k, right_bulk, 0.0)
    link = eps / width
    rhs = screen * bulk - np.diff(source)
    rhs[-1] += link[-1] * right_bulk
    band = np.zeros((3, rhs.size))
    band[0, 1:] = -link[1:-1]
    band[1] = link[:-1] + link[1:] + screen
    band[2, :-1] = -link[1:-1]
    psi = np.r_[0.0, solve_banded((1, 1), band, rhs), right_bulk]
    return ((psi[m] - psi[m+k]) / thick, PHI0[0] - psi[m],
            PHI0[1] - psi[m+k] + right_bulk)


def beer(s):
    return OPTICAL_DEPTH * np.exp(-OPTICAL_DEPTH * s)


def transport(drop, generation=beer, mu_e=MU_E, mu_h=MU_H, lifetime=None,
              bpv=0.0, donor_drop=0.0, temp=TEMP):
    """Finite-volume drift-diffusion; current per entering photon."""
    n = 2000
    step = 1.0 / n
    s = np.linspace(0, 1, n+1)
    mid = (s[:-1] + s[1:]) / 2
    kt = KB * temp
    force = (drop + donor_drop * (2*mid - 1)) / kt
    pairs = generation(s[1:-1])
    birth = generation(mid) * bpv / (2*THICK)

    def carrier(sign, mobility, loss):
        rate = mobility * 1e5 * kt / THICK**2   # cm2/Vs to nm2/(V ns)
        a = rate * (sign*force/2 + 1/step)
        b = rate * (sign*force/2 - 1/step)
        band = np.zeros((3, n-1))
        band[0, 1:] = b[1:-1]
        band[1] = a[1:] - b[:-1] + step*loss
        band[2, :-1] = -a[1:-1]
        rhs = step*pairs - sign*np.diff(birth)
        c = np.r_[0.0, solve_banded((1, 1), band, rhs), 0.0]
        return c, a*c[:-1] + b*c[1:] + sign*birth

    p, flux_p = carrier(1, mu_h, 0.0)
    e, flux_e = carrier(-1, mu_e, 0.0)
    if lifetime is not None:
        for _ in range(500):
            total = (p + e)[1:-1] * lifetime
            loss_p, loss_e = e[1:-1]/total, p[1:-1]/total
            old = p
            p, flux_p = carrier(1, mu_h, loss_p)
            e, flux_e = carrier(-1, mu_e, loss_e)
            if np.max(abs(p-old)) < 1e-11 * np.max(p):
                break
    current = flux_p - flux_e
    assert np.ptp(current) < 1e-6, "steady current must be uniform"
    return current.mean(), (p.mean(), e.mean())


def current_formula(drop, bpv=0.0, generation=beer):
    u = drop / (KB * TEMP)

    def integrand(s):
        w = (np.cosh(u/2) - np.cosh(u*(0.5-s))) / np.sinh(u/2)
        slopes = u*np.exp(-u*s)/(-np.expm1(-u)) + u*np.exp(u*s)/np.expm1(u)
        return generation(s) * (w + bpv/(2*THICK)*slopes)
    return quad(integrand, 0, 1, epsabs=1e-10, limit=200)[0]


# Electrostatics: closed result against the discretized stack.
states = {"right": POL, "left": -POL}
for pol in states.values():
    for bias in (0.0, 0.3):
        exact, numeric = film_formula(pol, bias), film_poisson(pol, bias)
        assert abs(exact[0] - numeric[0]) * THICK < 1e-4
        assert np.allclose(exact[1:], numeric[1:], atol=1e-4)

# Current formulas against drift-diffusion; a large BPV length is a hard test.
drops = {name: film_formula(pol)[0]*THICK for name, pol in states.items()}
for drop in drops.values():
    for length in (0.0, 5.0):
        assert abs(transport(drop, bpv=length)[0]
                   - current_formula(drop, length)) < 3e-4
    u = drop / (KB*TEMP)
    uniform = transport(drop, generation=np.ones_like)[0]
    assert abs(uniform - (1/np.tanh(u/2) - 2/u)) < 3e-4
    assert abs(transport(drop, mu_e=3.0, mu_h=0.02)[0]
               - transport(drop)[0]) < 1e-6

# Sign theorem with random profiles, mobilities and pair recombination.
rng = np.random.default_rng(4)
for _ in range(12):
    center, base = rng.uniform(0.1, 0.9), rng.uniform(0.02, 0.3)
    profile = lambda s: base + np.exp(-((s-center)/0.15)**2)
    mobilities = rng.uniform(0.1, 1.0, 2)
    tau = rng.uniform(0.5, 5.0)
    drop = rng.choice([-1, 1]) * rng.uniform(0.03, 0.6)
    args = (profile, mobilities[0], mobilities[1], tau)
    assert transport(drop, *args)[0] * drop > 0
    assert abs(transport(0.0, *args)[0]) < 1e-7

# Reversal criterion on both sides of the threshold, from the full chain.
threshold = (abs(PHI0[1]-PHI0[0]) * sc.epsilon_0
             / (sum(L_EFF)*1e-9) * 100)       # uC/cm2
for factor, reverses in ((0.9, False), (1.1, True)):
    pair = [transport(film_poisson(sign*factor*threshold)[0]*THICK)[0]
            for sign in (1, -1)]
    assert (pair[0]*pair[1] < 0) == reverses
ideal = [transport(film_poisson(p, scale=1e-3)[0]*THICK)[0]
         for p in states.values()]
assert ideal[0]*ideal[1] > 0

# Bias at which the photocurrent vanishes.
screen_drop = POL*1e-2/sc.epsilon_0*sum(L_EFF)*1e-9
null_bias, null_shift = {}, {}
for name, pol in states.items():
    sign = np.sign(pol)
    def photo(bias, length=0.0):
        return transport(film_poisson(pol, bias)[0]*THICK, bpv=length)[0]
    null_bias[name] = brentq(photo, -1.5, 1.5, xtol=1e-10)
    with_bpv = brentq(lambda v: photo(v, sign*BPV_LENGTH), -1.5, 1.5,
                      xtol=1e-10)
    null_shift[name] = with_bpv - null_bias[name]
    predicted = sign*screen_drop - (PHI0[1]-PHI0[0])
    assert abs(null_bias[name] - predicted) < 1e-4
    assert abs(film_poisson(pol, predicted, thick=40.0)[0])*40 < 1e-4

# BPV tensor of point group 4mm from averaging a random tensor.
turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
mirror = np.diag([-1, 1, 1])
group = [np.linalg.matrix_power(turn, k) @ m
         for k in range(4) for m in (np.eye(3), mirror)]
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(0, 2, 1)
rotate = lambda g, t: np.einsum("ai,bj,ck,ijk->abc", g, g, g, t)
tensor = sum(rotate(g, raw) for g in group) / len(group)
assert np.allclose(rotate(np.diag([1, 1, -1]), tensor), -tensor)
response = lambda v: np.einsum("ijk,j,k->i", tensor, v, v)
axial = [response(np.array([np.cos(a), np.sin(a), 0]))[2]
         for a in np.linspace(0, np.pi, 9)]
assert np.ptp(axial) < 1e-12 and abs(axial[0]) > 1e-3
oblique = response(np.array([np.sqrt(0.5), 0, np.sqrt(0.5)]))
assert abs(oblique[0]) > 1e-3 and abs(oblique[2]-axial[0]) > 1e-3

# Worked example and sizes of neglected effects.
print(f"Film: {THICK:.0f} nm, P {POL:.0f} uC/cm2, permittivity {EPS_FILM:.0f}")
print(f"Screening lengths left, right: {LAMBDA[0]}, {LAMBDA[1]} nm")
print(f"Electrode permittivities: {EPS_METAL[0]:.0f}, {EPS_METAL[1]:.0f}")
print(f"Effective lengths: {L_EFF[0]:.4f}, {L_EFF[1]:.4f} nm")
print(f"Unscreened barriers: {PHI0[0]:.2f}, {PHI0[1]:.2f} eV")
print(f"Light: {PHOTON} eV, {POWER:.0f} mW/cm2, alpha {ALPHA:.0e} 1/cm")
print(f"Temperature {TEMP:.0f} K; absorbed fraction {ABSORBED:.4f}")
print(f"One charge per entering photon: {CURRENT_UNIT:.3f} mA/cm2")
print(f"Polarization screening drop 4 pi P l: {screen_drop:.4f} V")
print(f"Minimum P for reversal: {threshold:.2f} uC/cm2")
results = {}
for name, pol in states.items():
    field, left, right = film_formula(pol)
    sign = np.sign(pol)
    base = current_formula(drops[name])
    bulk = current_formula(drops[name], sign*BPV_LENGTH) - base
    results[name] = (field, left, right, base)
    print(f"P {name}: barriers L {left:.4f}, R {right:.4f} eV")
    print(f"P {name}: field {field*10:.4f} MV/cm, drop {drops[name]:.4f} V")
    print(f"P {name}: u = {drops[name]/(KB*TEMP):.2f}")
    print(f"P {name}: charge per absorbed photon {base/ABSORBED:.4f} e")
    print(f"P {name}: barrier photocurrent {base*CURRENT_UNIT:.4f} mA/cm2")
    print(f"P {name}: added BPV current {bulk*CURRENT_UNIT*1e3:.3f} uA/cm2")
    needed = abs(base/bulk)*BPV_LENGTH
    print(f"P {name}: BPV length matching barrier current {needed:.1f} nm")
    print(f"P {name}: zero-photocurrent bias {null_bias[name]:.4f} V")
    print(f"P {name}: BPV shift of that bias {null_shift[name]*1e3:.3f} mV")
print(f"BPV length used: {BPV_LENGTH} nm")
print("Near-perfect screening, P right/left: "
      f"{ideal[0]*CURRENT_UNIT:.4f}, {ideal[1]*CURRENT_UNIT:.4f} mA/cm2")
print(f"Mobilities e, h: {MU_E}, {MU_H} cm2/Vs; lifetime {LIFETIME} ns")
recomb = [transport(drops[k], lifetime=LIFETIME) for k in states]
assert recomb[0][0] < 0 < recomb[1][0]
print("With recombination, P right/left: "
      f"{recomb[0][0]*CURRENT_UNIT:.4f}, "
      f"{recomb[1][0]*CURRENT_UNIT:.4f} mA/cm2")
for density in (1e17, 1e18):
    donor = (sc.e*density*1e6*(THICK*1e-9)**2
             / (2*sc.epsilon_0*EPS_FILM))
    doped = [transport(drops[k], donor_drop=donor)[0] for k in states]
    if density == 1e17:
        assert doped[0] < 0 < doped[1]
    print(f"Donors {density:.0e} cm-3: band bending {donor/4:.4f} eV")
    print("  photocurrent P right/left: "
          f"{doped[0]*CURRENT_UNIT:.4f}, {doped[1]*CURRENT_UNIT:.4f} mA/cm2")
warm = [transport(film_formula(p)[0]*THICK, temp=350.0)[0]
        for p in (20.0, -20.0)]
print("At 350 K and 20 uC/cm2, P right/left: "
      f"{warm[0]*CURRENT_UNIT:.4f}, {warm[1]*CURRENT_UNIT:.4f} mA/cm2")


def nonlinear_drop(linear):
    energy = lambda v: (2/3*FERMI*(2/5*FERMI*((1+v/FERMI)**2.5-1)-v)
                        - linear**2/2)
    return abs(brentq(energy, 0, np.sign(linear)*0.95*FERMI))


changes = []
for name in states:
    _, left, right, _ = results[name]
    potentials = (PHI0[0]-left, PHI0[1]-right)
    changes.append(max(abs(nonlinear_drop(v)-abs(v)) for v in potentials))
print(f"Largest nonlinear screening change: {max(changes)*1e3:.2f} meV "
      f"(Fermi energy {FERMI:.0f} eV)")
largest = max(abs(r[0]) for r in results.values())
lowest = min(min(r[1:3]) for r in results.values())
image = np.sqrt(sc.e*largest*1e9/(4*np.pi*sc.epsilon_0*EPS_OPT))
print(f"Largest image-force lowering: {image:.4f} eV "
      f"(optical permittivity {EPS_OPT})")
tunnel = 2*THICK*1e-9*np.sqrt(2*sc.m_e*lowest*sc.e)/sc.hbar
print(f"Tunnelling exponent, lowest barrier, free mass: {tunnel:.0f}")
contact_speed = np.sqrt(sc.k*TEMP/(2*np.pi*sc.m_e))*100
print("Largest drift/contact speed ratio: "
      f"{MU_E*largest*1e7/contact_speed:.4f}")
sheet = (POWER*1e-3/(PHOTON*sc.e)*1e-9
         * max(sum(r[1]) for r in recomb))
photo_voltage = sc.e*sheet*1e4*THICK*1e-9/(8*sc.epsilon_0*EPS_FILM)
print(f"Mobile photocharge potential scale: {photo_voltage:.1e} V")
dark = (2*(sc.m_e*sc.k*TEMP/(2*np.pi*sc.hbar**2))**1.5
        * np.exp(-lowest/(KB*TEMP))*1e-6)
print(f"Dark electron density at lowest barrier: {dark:.1e} cm-3")
print(f"Field/coercive {largest*10/COERCIVE:.2f}, "
      f"field/breakdown {largest*10/BREAKDOWN:.3f}")
print(f"Rough coercive, breakdown fields: {COERCIVE}, {BREAKDOWN} MV/cm")
print("checks complete")
```

Printed output:

```
Film: 100 nm, P 25 uC/cm2, permittivity 80
Screening lengths left, right: 0.08, 0.06 nm
Electrode permittivities: 10, 5
Effective lengths: 0.0080, 0.0120 nm
Unscreened barriers: 1.10, 1.25 eV
Light: 3.5 eV, 10 mW/cm2, alpha 5e+04 1/cm
Temperature 300 K; absorbed fraction 0.3935
One charge per entering photon: 2.857 mA/cm2
Polarization screening drop 4 pi P l: 0.5647 V
Minimum P for reversal: 6.64 uC/cm2
P right: barriers L 1.3233, R 0.9151 eV
P right: field -0.0408 MV/cm, drop -0.4082 V
P right: u = -15.79
P right: charge per absorbed photon -0.8716 e
P right: barrier photocurrent -0.9798 mA/cm2
P right: added BPV current 1.140 uA/cm2
P right: BPV length matching barrier current 86.0 nm
P right: zero-photocurrent bias 0.4147 V
P right: BPV shift of that bias -0.158 mV
P left: barriers L 0.8786, R 1.5821 eV
P left: field 0.0703 MV/cm, drop 0.7034 V
P left: u = 27.21
P left: charge per absorbed photon 0.9253 e
P left: barrier photocurrent 1.0402 mA/cm2
P left: added BPV current -1.143 uA/cm2
P left: BPV length matching barrier current 91.0 nm
P left: zero-photocurrent bias -0.7147 V
P left: BPV shift of that bias 0.158 mV
BPV length used: 0.1 nm
Near-perfect screening, P right/left: 0.7397, 0.7423 mA/cm2
Mobilities e, h: 0.5, 0.1 cm2/Vs; lifetime 1.0 ns
With recombination, P right/left: -0.8383, 0.9543 mA/cm2
Donors 1e+17 cm-3: band bending 0.0283 eV
  photocurrent P right/left: -0.9811, 1.0364 mA/cm2
Donors 1e+18 cm-3: band bending 0.2827 eV
  photocurrent P right/left: -0.7955, 0.8448 mA/cm2
At 350 K and 20 uC/cm2, P right/left: -0.8936, 1.0080 mA/cm2
Largest nonlinear screening change: 3.18 meV (Fermi energy 3 eV)
Largest image-force lowering: 0.0429 eV (optical permittivity 5.5)
Tunnelling exponent, lowest barrier, free mass: 960
Largest drift/contact speed ratio: 0.0131
Mobile photocharge potential scale: 2.0e-07 V
Dark electron density at lowest barrier: 4.4e+04 cm-3
Field/coercive 0.70, field/breakdown 0.070
Rough coercive, breakdown fields: 0.1, 1.0 MV/cm
checks complete
```
